# Resonant reflection of light by an excitonic monolayer

## A thin sheet that reflects most of the light

Take a semiconductor sheet 0.65 nm thick, embedded in a transparent medium and lit at a vacuum wavelength of 751 nm. This wavelength is more than a thousand times the thickness, and even inside the medium it is several hundred times. Yet with the parameters used below, the sheet reflects 64% of the light like a mirror at its exciton resonance, and only 4% continues in the direct transmitted beam.

The explanation lies in the field that the sheet itself radiates. At resonance this field cancels most of the incident wave on the far side, and by symmetry an equally strong wave travels backwards. What limits the reflection is the competition between radiation and every other process that damps the exciton's coherent oscillation.

## Assumptions and conventions

The monolayer lies in the plane $z=0$. Light arrives at normal incidence from a lossless medium of index $n_1$; the medium behind has index $n_2$. Fields are written as $\mathcal E e^{-i\omega t}$ plus the complex conjugate, with photon energy $E=\hbar\omega$ and $k_0=E/\hbar c$.

There is one bright exciton of energy $E_0$, the same everywhere in the sheet, and the light is weak enough for linear response. The widths $\Gamma$ and $\gamma_{\rm nr}$ are full widths in energy, while $\gamma_d$ adds $2\gamma_d$ to the full width:

- $\Gamma$ is the radiative width.
- $\gamma_{\rm nr}$ is the width from nonradiative population loss.
- $\gamma_d$ describes pure dephasing, which scrambles the phase and leaves the population unchanged.

Populations decay at the rate width$/\hbar$, and amplitudes at half that rate. Pure dephasing damps the amplitude at the rate $\gamma_d/\hbar$. Apart from radiation, the amplitude therefore decays at $\gamma'/2\hbar$, with

$$\gamma'=\gamma_{\rm nr}+2\gamma_d .$$

The reflectivity $R=|r|^2$ counts the coherent, mirror-like beam. This is why pure dephasing belongs among the losses, although it destroys no energy.

## The dipole of the exciton

Let $S$ be the sheet area, $d$ the interband dipole for one circular polarization (taken real and independent of wave vector), and $\varphi(\rho)$ the wave function of the electron–hole separation. The exciton is a superposition of pair states with amplitudes $\varphi_{\mathbf k}/\sqrt S$, where $\varphi_{\mathbf k}$ is the Fourier transform of $\varphi$. Its total dipole is

$$\sum_{\mathbf k}\frac{d\,\varphi_{\mathbf k}}{\sqrt S}
=\sqrt S\,d\int\!\frac{d^2k}{(2\pi)^2}\,\varphi_{\mathbf k}
=\sqrt S\,d\,\varphi(0).$$

The sum became an integral through $\sum_{\mathbf k}\to S\int d^2k/(2\pi)^2$, and the integral is the inverse transform at zero separation. The dipole per square root of area is thus $D=d\varphi(0)$.

For a 1s-like state $\varphi=Ne^{-\rho/a}$, normalization requires

$$1=2\pi N^2\int_0^\infty\rho\,e^{-2\rho/a}d\rho=\frac{\pi a^2N^2}{2},
\qquad \varphi(0)^2=N^2=\frac{2}{\pi a^2}.$$

In a monolayer such as MoSe$_2$, each of the two valleys couples to one helicity. Time reversal makes the two couplings equal. If coupling between the valleys is neglected, both helicities have the same $r$, and so does linearly polarized light.

## Response to the local field

Let $b$ be the exciton amplitude per square root of area. The field drives it through the energy $-D\mathcal E$, and near resonance the term rotating the opposite way is dropped:

$$i\hbar\,\dot b=\left(E_0-\tfrac{i}{2}\gamma'\right)b-D\mathcal E e^{-i\omega t}.$$

For $b\propto e^{-i\omega t}$ the left side is $Eb$. Solving for the amplitude gives

$$b=\frac{D\mathcal E}{E_0-E-i\gamma'/2}.$$

The polarization per area is $Db=\varepsilon_0\chi\mathcal E$, so

$$\chi=\frac{A}{E_0-E-i\gamma'/2},\qquad A=\frac{D^2}{\varepsilon_0}.$$

This sheet susceptibility is a length. It contains no radiative width, because $\mathcal E$ is the full field at the sheet, including the part the sheet radiates. Adding $\Gamma$ here would count it twice.

## Matching the fields

With the sheet polarization as a source, Maxwell's equations give

$$\mathcal E''+k_0^2n^2\mathcal E=-k_0^2\chi\,\delta(z)\,\mathcal E .$$

Write $\mathcal E=e^{ik_0n_1z}+re^{-ik_0n_1z}$ in front and $\mathcal E=te^{ik_0n_2z}$ behind. Continuity at $z=0$ gives $1+r=t$. Integrating the equation across the sheet gives the jump in slope:

$$ik_0n_2t-ik_0n_1(1-r)=-k_0^2\chi t .$$

Substitute $1-r=2-t$ and divide by $ik_0$. Since $-1/i=i$, this becomes

$$n_2t-n_1(2-t)=ik_0\chi t
\quad\Longrightarrow\quad
t=\frac{2n_1}{n_1+n_2-ik_0\chi}.$$

Define $t_0=2n_1/(n_1+n_2)$, the transmission amplitude without the exciton, and

$$\Gamma=\frac{2k_0A}{n_1+n_2}.$$

Dividing numerator and denominator of $t$ by $n_1+n_2$ and inserting $\chi$ gives

$$t=\frac{t_0}{1-\dfrac{i\Gamma/2}{E_0-E-i\gamma'/2}}
=t_0\,\frac{E_0-E-i\gamma'/2}{E_0-E-i(\Gamma+\gamma')/2}.$$

The sheet's own field has added $\Gamma$ to the width in the denominator. Over the narrow resonance, $k_0$ in $\Gamma$ may be held at its value at $E_0$.

## The reflectivity and its limit

For equal indices, $n_1=n_2=n$, we have $t_0=1$ and $\Gamma=k_0A/n$. Then

$$r=t-1=\frac{(E_0-E-i\gamma'/2)-(E_0-E-i(\Gamma+\gamma')/2)}{E_0-E-i(\Gamma+\gamma')/2}
=\frac{i\Gamma/2}{E_0-E-i(\Gamma+\gamma')/2}.$$

Its squared modulus is a Lorentzian of full width $W=\Gamma+\gamma'$:

$$R(E)=\frac{(\Gamma/2)^2}{(E_0-E)^2+(\Gamma+\gamma')^2/4}.$$

At resonance $r=-\Gamma/(\Gamma+\gamma')$, and therefore

$$\boxed{R(E_0)=\left(\frac{\Gamma}{\Gamma+\gamma'}\right)^2=\frac{1}{(1+\gamma'/\Gamma)^2}\;\longrightarrow\;1
\quad\text{as }\gamma'/\Gamma\to0 .}$$

To first order, $1-R(E_0)\simeq2\gamma'/\Gamma$. The minus sign in $r$ means that the reflected field opposes the incident field at the sheet. In the limit the two cancel there, and nothing is left to travel onward.

The limit holds on resonance. A photon detuned by $\Gamma/2$ is reflected with probability one half even when $\gamma'=0$.

The transmission at resonance is $T=[\gamma'/(\Gamma+\gamma')]^2$. The fraction missing from the two coherent beams is

$$1-R-T=\frac{(\Gamma+\gamma')^2-\Gamma^2-\gamma'^2}{(\Gamma+\gamma')^2}
=\frac{2\Gamma\gamma'}{(\Gamma+\gamma')^2}.$$

With $y=\gamma'/\Gamma$ this is $2y/(1+y)^2$, whose derivative $2(1-y)/(1+y)^3$ vanishes at $y=1$. The missing fraction peaks there at one half, where $R=T=1/4$. Making $\Gamma$ larger still reduces the loss, because the field that drives the exciton is increasingly cancelled.

## The same width from spontaneous emission

The width $\Gamma$ came from a classical boundary condition. It should also be the rate at which an excited sheet emits photons.

Put the host in a box of length $\ell$ and area $S$. The field amplitude of one photon satisfies $\mathcal E_1^2=E/(2\varepsilon_0n^2S\ell)$. The squared coupling to the exciton is

$$g^2=SD^2\mathcal E_1^2=\frac{AE}{2n^2\ell}.$$

The sheet area cancels, because the exciton emits as one coherent dipole layer. Counting both directions of travel, the density of modes in energy is $2(\ell/2\pi)(n/\hbar c)=\ell n/(\pi\hbar c)$. The golden rule then gives

$$\Gamma=2\pi g^2\,\frac{\ell n}{\pi\hbar c}=\frac{AE_0}{n\hbar c}=\frac{k_0A}{n},$$

as before.

## Worked example

The parameters are rough values in the regime of cold MoSe$_2$ enclosed in hexagonal boron nitride (hBN): $E_0=1.65$ eV, $d=0.25\,e$ nm, $a=1.2$ nm, $n=2.1$, $\gamma_{\rm nr}=0.20$ meV and $2\gamma_d=0.30$ meV.

The wave function gives $\varphi(0)^2=2/(\pi\times1.2^2)=0.442$ nm$^{-2}$. With $e^2/\varepsilon_0=18.095$ eV nm,

$$A=18.095\times0.25^2\times0.4421=0.500\ \text{eV nm},$$

$$\Gamma=\frac{0.500\times1.65}{2.1\times197.327}\ \text{eV}=1.99\ \text{meV}.$$

The radiative lifetime is $\hbar/\Gamma=0.33$ ps. With $\gamma'=0.50$ meV,

$$R(E_0)=\left(\frac{1.991}{2.491}\right)^2=0.64,\qquad
T=\left(\frac{0.50}{2.491}\right)^2=0.04,$$

and the remaining 0.32 leaves the coherent beams.

Two tests support these numbers. A finite-difference solution of the wave equation, with a step of 0.05 nm, gives a peak of 0.6388, equal to the formula at this precision, and a full width of 2.491 meV. Separately, the exciton was coupled to 1001 discrete photon modes spaced by $\Gamma/5$. Its decay between times $\hbar/\Gamma$ and $4\hbar/\Gamma$ gives a width of 1.997 meV, about 0.3% above the formula.

The solver also shows the approach to unity with $\Gamma$ held fixed: $R(E_0)=0.250$, 0.826, 0.980 and 0.998 for $\gamma'/\Gamma=1$, 0.1, 0.01 and 0.001. Reaching $R=0.99$ requires

$$\gamma'=\Gamma\left(\frac1{\sqrt{0.99}}-1\right)\simeq10\ \mu\text{eV},$$

fifty times less than the value assumed here.

## Where the missing light goes

Let $\Phi$ be the incident photon flux per area and $|\beta|^2$ the density of coherently oscillating excitons. They radiate equally to both sides, so $R\Phi=\Gamma|\beta|^2/2\hbar$, or $|\beta|^2=2\hbar R\Phi/\Gamma$.

Pure dephasing converts this coherent density into an incoherent density $N_i$ at the rate $2\gamma_d|\beta|^2/\hbar$. If the dephased excitons remain able to radiate, they disappear at the rate $(\Gamma+\gamma_{\rm nr})N_i/\hbar$. Balancing the two rates gives $N_i=2\gamma_d|\beta|^2/(\Gamma+\gamma_{\rm nr})$, and the incoherently emitted fraction of the incident light is

$$\frac{\Gamma N_i}{\hbar\Phi}=\frac{4\gamma_dR}{\Gamma+\gamma_{\rm nr}}
=\frac{2\times0.30\times0.6388}{2.191}\simeq0.175 .$$

The other 0.146 is population loss, and together they make up the missing 0.32. A steady-state master equation with the same widths reproduces this division and the coherent amplitude $r$.

In a crystal, the scattering that dephases an exciton can also give it an in-plane momentum too large for emission. Such an exciton may be lost before it can emit, so the incoherent fraction can be well below 0.175.

## Unequal media and layered surroundings

For $n_1\ne n_2$, setting $E=E_0$ in $r=t-1$ gives

$$R(E_0)=\left(1-\frac{t_0\gamma'}{\Gamma+\gamma'}\right)^2,$$

which also tends to one. With vacuum in front and the $n=2.1$ host behind, $t_0=2/3.1$ and $\Gamma=2.70$ meV. Holding $A$ and $\gamma'$ fixed, the reflectivity rises to 0.81. The radiative width is larger because $n_1+n_2$ is smaller, and $t_0<1$ reduces the deficit further.

The limit survives in any lossless planar stack. Let $\mathcal E_b$ be the field at the sheet position without the exciton, and let $G$ be the field produced there when the right side of the wave equation is $-\delta(z)$. The actual field obeys $\mathcal E(0)=\mathcal E_b+k_0^2G\chi\mathcal E(0)$, so

$$\mathcal E(0)=\frac{\mathcal E_b}{1-k_0^2G\chi}
=\mathcal E_b\,\frac{E_0-E-i\gamma'/2}{E_0-E-i\gamma'/2-k_0^2GA}.$$

At $E=E_0$ this is proportional to $\gamma'$ for small $\gamma'$, provided $G\neq0$. A vanishing field at the sheet carries no energy through it. The absorbed power is proportional to ${\rm Im}\,\chi\,|\mathcal E(0)|^2$, hence to $(1/\gamma')\gamma'^2=\gamma'$, and vanishes too. With no transmission and no absorption, all the light returns.

The denominator also shows what the surroundings do to the exciton. The imaginary part of $G$ sets the radiative width, $2k_0^2A\,{\rm Im}\,G$, and its real part shifts the resonance by $-k_0^2A\,{\rm Re}\,G$.

As an example, place 30 nm of host on each side of the sheet, with vacuum in front and silica of index 1.45 behind. For $\gamma'=0.50$ meV the peak is 0.78, displaced by about $-0.2$ meV from $E_0$. This displacement is not the resonance shift itself. For this stack $-k_0^2A\,{\rm Re}\,G$ is positive, so the exciton resonance moves up in energy, while interference with light reflected by the interfaces places the reflectivity peak below $E_0$. When $\gamma'$ is reduced to $10^{-4}$ of the uniform-host $\Gamma$, the deficit $1-R(E_0)$ falls to $1.2\times10^{-4}$.

## Disorder and temperature

Suppose the local exciton energy varies with a Gaussian distribution of full width 1.0 meV at half maximum. Two limiting textures are considered.

If the energy varies over distances much shorter than the wavelength, a simple estimate takes the field to be the same everywhere in the sheet, so that light responds to the averaged $\chi$. For a local shift $x$ of the exciton energy, the average at $E=E_0$ gives

$$r=-\frac{s}{1+s},\qquad
s=\frac{\Gamma}{2}\left\langle\frac{\gamma'/2}{x^2+(\gamma'/2)^2}\right\rangle .$$

The reflectivity drops from 0.64 to 0.44. This estimate neglects exciton motion and scattering of light into other directions. It also leaves out the near fields through which neighbouring regions act on each other. At resonance $|\chi|=2A/\gamma'\simeq2000$ nm, far more than the distances over which the energy varies here, so these near fields need not be small and 0.44 is only a rough guide. If instead the sheet consists of patches much larger than the wavelength, and the detector also collects the light they diffract into small angles around the mirror-like beam, the intensities $R$ are averaged, and the result is 0.58.

Disorder also limits the main result. Take the fine-grained estimate first. As $\gamma'\to0$ at fixed disorder, the Lorentzian in the average tends to $\pi\delta(x)$. Then $s$ tends to $\pi\Gamma p(0)/2$, where $p$ is the distribution of shifts. This is finite, so in this estimate $R$ stays below one. Large patches also keep the average below one, because a patch detuned from the light reflects only part of it even without losses. In both estimates, small homogeneous losses are therefore not enough; the disorder must also be small compared with $\Gamma$.

Heating acts through $\gamma'$. With an assumed rough width of 35 meV at 300 K and the same $\Gamma$, the peak is $(1.99/36.99)^2\simeq0.003$. Near-unity reflection from this exciton is therefore a low-temperature effect in the model.

## How the model compares with a real monolayer

The inputs are round values of the right general size for encapsulated MoSe$_2$, not a fit to a sample. Reported low-temperature peak reflectivities of good samples are, roughly, several tenths, so 0.64 lies in a plausible range. Real devices have finite hBN layers and residual disorder. For the cases above, the finite layers give 0.78, and the two simple estimates of disorder give 0.44 and 0.58.

One uncertain microscopic input is $\varphi(0)$. For the exponential form used here the integral over wave vector converges slowly, because the cusp of $e^{-\rho/a}$ at $\rho=0$ makes $\varphi_{\mathbf k}$ fall only as $k^{-3}$, while a crystal has a finite Brillouin zone. Cutting it off at a disc of half the zone area for each valley, with a lattice constant of 0.33 nm, lowers $\Gamma$ to 1.6 meV and the peak to 0.58. In a real monolayer the screened electron–hole attraction grows only logarithmically at short distance, so the wave function has no cusp and the same cutoff removes much less; $\varphi(0)$ then depends mainly on the reduced mass and the screening, which are not known precisely. All of this still takes $d$ as independent of wave vector; if the dipole weakens away from the valley centre, $\Gamma$ falls further. A measured radiative width is thus a better input than this estimate of $D$.

Several other omissions are small here. Spreading the polarization over 0.65 nm changes $R(E_0)$ by about $-9\times10^{-6}$, and a background permittivity of 16 in the sheet changes it by less than $10^{-4}$. The dropped counter-rotating term, acting alone, would reflect an amplitude of only about $3\times10^{-4}$ of the incident field. At 100 W/cm$^2$ the model gives an exciton density of $1.8\times10^8$ cm$^{-2}$, which covers a fraction of about $8\times10^{-6}$ of the area. Crowding is then negligible, provided that all excitons radiate or are lost within picoseconds, as assumed here. In a real sheet, excitons scattered to momenta too large for emission may live much longer and build up a higher density, and their interactions can then shift or broaden the resonance.

## Using the resonance to identify layers

In a uniform host with little disorder, the peak and the width together give the radiative width without knowledge of $\gamma'$:

$$\sqrt{R(E_0)}\;W=\frac{\Gamma}{\Gamma+\gamma'}(\Gamma+\gamma')=\Gamma .$$

The simulated spectrum returns $\sqrt{0.6388}\times2.491=1.99$ meV. With the 1.0 meV disorder considered above, the product would overestimate $\Gamma$, by roughly 10% for large patches and 20% in the fine-grained estimate, because the line broadens by a larger factor than $\sqrt{R}$ falls.

For $N$ identical layers that are electronically decoupled and together much thinner than the wavelength, the susceptibilities add to a good approximation. Then $A$ becomes $NA$, and the same product gives $N\Gamma$. The product is more useful than the peak height, which saturates near one when losses are small. In a naturally stacked bilayer, electronic coupling changes the excitons, and this counting rule need not hold.

A weak resonance does not rule out a monolayer, since disorder or heat can suppress the peak. On a layered substrate the reflection without the exciton must also be modelled: in the stack above, $R$ is still 0.21 at 100 meV below resonance, mostly from the interfaces. The numerical output below lists most of the values used in these notes.

## Table of computed values

```
Exciton energy E0: 1.65 eV
Vacuum wavelength: 751.4 nm
Interband dipole: 0.25 e nm
Pair decay length: 1.20 nm
Host index: 2.10
phi(0)^2: 0.4421 nm^-2
e^2/eps0: 18.095 eV nm
hbar c: 197.327 eV nm
Strength A: 0.5000 eV nm
Radiative width G, formula: 1.991 meV
Radiative width G, photon modes: 1.997 meV
Radiative lifetime hbar/G: 0.331 ps
Population-loss width: 0.20 meV
Twice pure dephasing: 0.30 meV
Other width g: 0.50 meV
Peak R, formula: 0.6388
Peak R, Maxwell solver: 0.6388
Transmission at E0: 0.0403
Coherent loss at E0: 0.3209
  of it incoherent light (upper estimate): 0.1750
  of it population loss: 0.1459
FWHM of R, Maxwell solver: 2.491 meV
G from sqrt(R)*FWHM: 1.991 meV
Peak R, solver, at g/G = 1: 0.25000
Peak R, solver, at g/G = 0.1: 0.82645
Peak R, solver, at g/G = 0.01: 0.98030
Peak R, solver, at g/G = 0.001: 0.99800
g needed for R = 0.99: 10.03 ueV
Vacuum above, host below: G = 2.697 meV
Vacuum above, host below: R(E0) = 0.8084
Stack vacuum/30 nm/sheet/30 nm/silica, peak R: 0.7764
Stack peak shift from E0: -0.225 meV
Stack R at 100 meV below E0: 0.2084
Stack 1-R(E0) at g = 1e-4 G: 1.18e-04
Disorder FWHM: 1.00 meV
R(E0), fine-grained disorder: 0.4358
R(E0), large patches: 0.5817
Assumed other width at 300 K: 35 meV
R(E0) at 300 K: 0.00290
Sheet thickness: 0.65 nm
Change of R(E0) from thickness: -8.6e-06
Background permittivity: 16
Change of R(E0) from background: 3.3e-06
Lattice constant for zone cutoff: 0.33 nm
G with zone cutoff: 1.607 meV
Peak R with zone cutoff: 0.5817
Antiresonant amplitude G/(4 E0): 3.0e-04
Light intensity: 100 W/cm2
Exciton density at E0: 1.82e+08 cm^-2
Covered area fraction: 8.2e-06
```
